# Thermal ripples, hidden area and the apparent stiffness of a tensioned monolayer: test program

```python
"""
Result under test: thermal ripples of a monolayer under isotropic tension s hide
the area fraction  alpha = kT/(8 pi kappa) * ln(1 + kappa qm^2 / s),
so the projected areal strain is e = s/B - alpha(s) and the tangent stiffness is
B_app = ds/de with 1/B_app = 1/B + kT/(8 pi kappa s)  for s << kappa qm^2.
The first anharmonic term multiplies the ripple compliance by 1 - chi,
chi = 3 kT Y / (32 pi kappa s).
Symbols: kappa bending rigidity, Y Young modulus, nu Poisson ratio, B area modulus
(all two-dimensional), qm largest ripple wavenumber, kT thermal energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi

# ---------- rough graphene-like inputs (SI) ----------
temperature = 300.0
kappa_eV = 1.4
kappa = kappa_eV * const.e
young = 340.0
nu = 0.17
lattice = 0.246e-9
sheet_size = 1e-6
softening_per_strain = 4.0    # rough, uniaxial load: fractional loss of Young modulus per linear strain;
                              # under isotropic tension the area modulus softens at a rate of about 9 to 11
strength = 40.0               # rough breaking tension, N/m
tensions = [1.0, 2.0, 4.0]
s_main = 2.0

kT = const.k * temperature
B = young / (2 * (1 - nu))
atom_density = 2 / (np.sqrt(3) / 2 * lattice**2)
q_max = np.sqrt(4 * pi * atom_density)      # one flexural mode per atom
mass_density = atom_density * 12 * const.atomic_mass
log_coef = kT / (8 * pi * kappa)
s_star = B * log_coef


def hidden_area(s):
    return log_coef * np.log(1 + kappa * q_max**2 / s)


def stiffness(s):
    return 1 / (1 / B + log_coef / s)


def chi(s):
    return 3 * kT * young / (32 * pi * kappa * s)


# ---------- test: one mode, full quartic Boltzmann weight ----------
# Energy of h = a cos(q x) with uniform areal strain e, in round units.
A1, B1, k1, s1, q1, t1 = 50.0, 20.0, 1.0, 0.5, 1.0, 1.0
e_grid = np.linspace(-0.8, 0.8, 1601)[:, None]
a_grid = np.linspace(-1.4, 1.4, 801)[None, :]
energy = A1 * (0.5 * B1 * (e_grid + q1**2 * a_grid**2 / 4)**2
               - s1 * e_grid + k1 * q1**4 * a_grid**2 / 4)
weight = np.exp(-(energy - energy.min()) / t1)
e_mean = (weight * e_grid).sum() / weight.sum()
e_formula = s1 / B1 - t1 / (2 * A1 * (k1 * q1**2 + s1))
assert abs(e_mean / e_formula - 1) < 1e-6

# ---------- test: explicit mode sum on a periodic sheet ----------
box = 200e-9
n_max = int(q_max * box / (2 * pi)) + 1
n = np.arange(-n_max, n_max + 1)
q2 = (2 * pi / box)**2 * (n[:, None]**2 + n[None, :]**2)
q2 = q2[(q2 > 0) & (q2 <= q_max**2)]


def area_sum(s):
    return np.sum(kT / (2 * box**2 * (kappa * q2 + s)))


def strain_sum(s):
    return s / B - area_sum(s)


for s in tensions:
    assert abs(area_sum(s) / hidden_area(s) - 1) < 1e-3
    d = 0.01 * s
    ripple_compliance = (area_sum(s - d) - area_sum(s + d)) / (2 * d)
    full = log_coef * (1 / s - 1 / (kappa * q_max**2 + s))
    assert abs(ripple_compliance / full - 1) < 1e-3
    slope = 2 * d / (strain_sum(s + d) - strain_sum(s - d))
    # the simple law drops a term of relative size s/(kappa qm^2), a few percent
    # of the ripple part, hence well below one percent of the stiffness
    assert abs(slope / stiffness(s) - 1) < 5e-3
s_lo, s_hi = tensions[0], tensions[-1]
secant = (s_hi - s_lo) / ((s_hi - s_lo) / B + log_coef * np.log(s_hi / s_lo))
secant_sum = (s_hi - s_lo) / (strain_sum(s_hi) - strain_sum(s_lo))
assert abs(secant / secant_sum - 1) < 5e-3
share = 1 / (kappa * q2 + s_main)**2
low_share = share[q2 < s_main / kappa].sum() / share.sum()
assert abs(low_share - 0.5) < 0.02

# ---------- test: angular mean used for the anharmonic term ----------
for q, k in [(0.3, 1.0), (1.0, 0.8), (2.0, 0.5)]:
    def angular(phi):
        return (q * k * np.sin(phi))**4 / (q*q + k*k + 2*q*k*np.cos(phi))**2
    mean = quad(angular, 0, pi, limit=200)[0] / pi
    assert abs(mean / (3 / 8 * min(q, k)**4) - 1) < 1e-7


# ---------- anharmonic energy as a double sum over modes ----------
def wave_numbers(grid):
    k = np.fft.fftfreq(grid, 1 / grid)
    return np.meshgrid(k, k, indexing="ij")


def spectrum(grid, radius, s, t):
    """Height spectrum for kappa = 1 on a square of side 2 pi."""
    kx, ky = wave_numbers(grid)
    k2 = kx**2 + ky**2
    keep = (k2 > 0) & (k2 <= radius**2)
    out = np.zeros_like(k2)
    out[keep] = t / ((2 * pi)**2 * (k2[keep]**2 + s * k2[keep]))
    return kx, ky, k2, out


def mean_quartic(grid, radius, s, t, y):
    """Gaussian mean of the relaxed stretching energy per area."""
    kx, ky, k2, sp = spectrum(grid, radius, s, t)
    f = [np.fft.fft2(sp * kx**(4 - j) * ky**j) for j in range(5)]
    conv = np.fft.ifft2(2*f[0]*f[4] - 8*f[1]*f[3] + 6*f[2]**2).real
    k2[0, 0] = 1.0
    conv[0, 0] = 0.0
    return y / 4 * np.sum(conv / k2**2)


# ---------- test: sampled surfaces, in-plane elasticity solved ----------
grid, radius, s_t, t_t, lam, mu = 64, 15, 25.0, 0.2, 0.6, 1.0
y_t = 4 * mu * (lam + mu) / (lam + 2 * mu)
kx, ky, k2, sp = spectrum(grid, radius, s_t, t_t)
p = np.array([kx, ky])
elastic = (mu * k2[..., None, None] * np.eye(2)
           + (lam + mu) * np.einsum("ixy,jxy->xyij", p, p))
elastic[0, 0] = np.eye(2)
inverse = np.linalg.inv(elastic)
rng = np.random.default_rng(7)
slope_area, higher_area, quartic = [], [], []
for _ in range(400):
    h = np.fft.fft2(rng.standard_normal((grid, grid))) / grid * np.sqrt(sp)
    g = [np.fft.ifft2(1j * p[i] * h).real * grid**2 for i in range(2)]
    g2 = g[0]**2 + g[1]**2
    slope_area.append(np.mean(g2 / 2))
    higher_area.append(np.mean(np.sqrt(1 + g2) - 1 - g2 / 2))
    a = [[np.fft.fft2(g[i] * g[j] / 2) / grid**2 for j in range(2)]
         for i in range(2)]
    trace_a = a[0][0] + a[1][1]
    rhs = np.array([1j * (lam * p[i] * trace_a
                          + 2 * mu * (a[i][0] * p[0] + a[i][1] * p[1]))
                    for i in range(2)])
    u = np.einsum("xyij,jxy->ixy", inverse, rhs)
    st = [[0.5j * (p[i] * u[j] + p[j] * u[i]) + a[i][j] for j in range(2)]
          for i in range(2)]
    dens = lam / 2 * np.abs(st[0][0] + st[1][1])**2
    for i in range(2):
        for j in range(2):
            dens = dens + mu * np.abs(st[i][j])**2
    dens[0, 0] = 0.0          # uniform strain relaxes freely at fixed tension
    quartic.append(dens.sum())
alpha_t = t_t / (8 * pi) * np.log(1 + radius**2 / s_t)
# tolerances cover sampling noise of 400 surfaces and the coarse mode lattice
assert abs(np.mean(slope_area) / alpha_t - 1) < 0.03
alpha_s = np.mean(slope_area)
higher_ratio = np.mean(higher_area) / (-alpha_s**2 + 3 * alpha_s**3)
assert abs(higher_ratio - 1) < 0.05
quartic_ratio = np.mean(quartic) / mean_quartic(grid, radius, s_t, t_t, y_t)
assert abs(quartic_ratio - 1) < 0.06

# ---------- test: anharmonic energy falls as the logarithm of tension ----------
energies = [mean_quartic(1024, 250, s, 1.0, 1.0) for s in (16.0, 32.0, 64.0)]
log_law = 3 / (256 * pi**2) * np.log(2)
drop_ratios = [(energies[i] - energies[i + 1]) / log_law for i in range(2)]
# finite sheet and finite cutoff each leave errors of order one percent
assert all(abs(r - 1) < 0.03 for r in drop_ratios)


# ---------- quantum statistics of the flexural modes ----------
def area_quantum(s, hbar):
    def integrand(x):
        q = x * q_max
        omega = q * np.sqrt((kappa * q**2 + s) / mass_density)
        z = hbar * omega / (2 * kT)
        factor = z / np.tanh(z) if z > 1e-6 else 1.0
        return q * q_max * kT / (4 * pi * (kappa * q**2 + s)) * factor
    return quad(integrand, 0, 1, limit=300, epsabs=1e-14, epsrel=1e-11)[0]


def compliance_quantum(s, hbar):
    d = 0.01 * s
    return (area_quantum(s - d, hbar) - area_quantum(s + d, hbar)) / (2 * d)


classical = log_coef * (1 / s_main - 1 / (kappa * q_max**2 + s_main))
assert abs(compliance_quantum(s_main, const.hbar / 1000) / classical - 1) < 1e-3
quantum_ratio = compliance_quantum(s_main, const.hbar) / classical
quantum_area_ratio = area_quantum(s_main, const.hbar) / hidden_area(s_main)
q_s = np.sqrt(s_main / kappa)
mode_energy = const.hbar * q_s * np.sqrt(2 * s_main / mass_density)

# ---------- output ----------
print(f"temperature = {temperature:.0f} K, kT = {kT/const.e*1e3:.2f} meV")
print(f"bending rigidity (rough) = {kappa_eV:.2f} eV")
print(f"Young modulus (rough) = {young:.0f} N/m, Poisson ratio = {nu:.2f}")
print(f"area modulus B = {B:.1f} N/m")
print(f"lattice constant (rough) = {lattice*1e9:.3f} nm")
print(f"cutoff wavenumber = {q_max*1e-9:.2f} 1/nm")
print(f"kappa*cutoff^2 = {kappa*q_max**2:.1f} N/m")
print(f"log coefficient kT/(8 pi kappa) = {log_coef:.3e}")
print(f"crossover tension s* = {s_star:.4f} N/m")
for s in tensions:
    first = 1 / (1 / B + log_coef / s * (1 - chi(s)))
    print(f"-- tension {s:.1f} N/m")
    print(f"hidden area = {100*hidden_area(s):.4f} %")
    print(f"elastic areal strain s/B = {100*s/B:.4f} %")
    print(f"projected areal strain e = {100*(s/B-hidden_area(s)):.4f} %")
    print(f"tangent stiffness = {stiffness(s):.1f} N/m")
    print(f"stiffness loss = {100*(1-stiffness(s)/B):.2f} %")
    print(f"chi = {chi(s):.4f}; stiffness with chi = {first:.1f} N/m")
print(f"-- secant stiffness {s_lo:.0f} to {s_hi:.0f} N/m = {secant:.1f} N/m")
print(f"same from mode sum = {secant_sum:.1f} N/m")
print(f"area released {s_lo:.0f} to {s_hi:.0f} N/m = "
      f"{100*log_coef*np.log(s_hi/s_lo):.4f} %")
print(f"-- neglected effects at {s_main:.1f} N/m")
print(f"ripple wavelength 2 pi sqrt(kappa/s) = {2*pi/q_s*1e9:.2f} nm")
print(f"compliance share of longer waves = {low_share:.3f}")
print(f"mode energy at that wavelength = {mode_energy/const.e*1e3:.2f} meV")
print(f"quantum/classical ripple compliance = {quantum_ratio:.4f}")
print(f"quantum/classical hidden area = {quantum_area_ratio:.4f}")
print(f"rms slope = {np.sqrt(2*hidden_area(s_main)):.4f} rad")
print(f"higher slope terms per projected area (twice this per flat area), 2*alpha = {200*hidden_area(s_main):.2f} %")
print(f"sheet size = {sheet_size*1e6:.1f} um, kappa*(2pi/L)^2 = "
      f"{kappa*(2*pi/sheet_size)**2:.2e} N/m")
print(f"lattice softening coefficient (rough, uniaxial) = {softening_per_strain:.0f}")
print(f"lattice softening at the uniaxial rate (isotropic: more than twice this) = {100*softening_per_strain*s_main/(2*B):.1f} %")
print(f"tension/strength (rough {strength:.0f} N/m) = {s_main/strength:.3f}")
print("-- tests (ratio to formula)")
print(f"one-mode strain: {e_mean:.6f} vs {e_formula:.6f}")
print(f"higher slope terms = {higher_ratio:.3f}")
print(f"sampled stretching energy = {quartic_ratio:.3f}")
print(f"log law of that energy = {drop_ratios[0]:.3f}, {drop_ratios[1]:.3f}")
print("all good")
```

It prints:

```
temperature = 300 K, kT = 25.85 meV
bending rigidity (rough) = 1.40 eV
Young modulus (rough) = 340 N/m, Poisson ratio = 0.17
area modulus B = 204.8 N/m
lattice constant (rough) = 0.246 nm
cutoff wavenumber = 21.90 1/nm
kappa*cutoff^2 = 107.6 N/m
log coefficient kT/(8 pi kappa) = 7.347e-04
crossover tension s* = 0.1505 N/m
-- tension 1.0 N/m
hidden area = 0.3444 %
elastic areal strain s/B = 0.4882 %
projected areal strain e = 0.1438 %
tangent stiffness = 178.0 N/m
stiffness loss = 13.08 %
chi = 0.1874; stiffness with chi = 182.5 N/m
-- tension 2.0 N/m
hidden area = 0.2941 %
elastic areal strain s/B = 0.9765 %
projected areal strain e = 0.6823 %
tangent stiffness = 190.5 N/m
stiffness loss = 7.00 %
chi = 0.0937; stiffness with chi = 191.7 N/m
-- tension 4.0 N/m
hidden area = 0.2445 %
elastic areal strain s/B = 1.9529 %
projected areal strain e = 1.7084 %
tangent stiffness = 197.4 N/m
stiffness loss = 3.63 %
chi = 0.0468; stiffness with chi = 197.7 N/m
-- secant stiffness 1 to 4 N/m = 191.5 N/m
same from mode sum = 191.7 N/m
area released 1 to 4 N/m = 0.1019 %
-- neglected effects at 2.0 N/m
ripple wavelength 2 pi sqrt(kappa/s) = 2.10 nm
compliance share of longer waves = 0.509
mode energy at that wavelength = 4.51 meV
quantum/classical ripple compliance = 1.0072
quantum/classical hidden area = 1.3536
rms slope = 0.0767 rad
higher slope terms per projected area (twice this per flat area), 2*alpha = 0.59 %
sheet size = 1.0 um, kappa*(2pi/L)^2 = 8.86e-06 N/m
lattice softening coefficient (rough, uniaxial) = 4
lattice softening at the uniaxial rate (isotropic: more than twice this) = 2.0 %
tension/strength (rough 40 N/m) = 0.050
-- tests (ratio to formula)
one-mode strain: 0.018333 vs 0.018333
higher slope terms = 1.003
sampled stretching energy = 0.994
log law of that energy = 0.990, 0.990
all good
```
